Dear colleague,

The drain current of your silicon pMOSFET mirror splits into a drift part and a diffusion part, and at 10 nA in saturation, with the other parameters fixed, the layout ratio $W/L$ decides which is larger. Below I derive the split, its limits in each parameter, and the crossovers.

## Conventions and premises

Let $x$ run from source ($x=0$) to drain ($x=L$), and count the current $I$ positive from source to drain. $Q(x)>0$ is the hole charge per area, $\psi(x)$ is the body potential minus the surface potential, and $\phi_t=k_BT/e$. $V(x)$ is the drop of the hole quasi-Fermi potential from the source, so $V(L)=V_{SD}$.

The premises are a gradual, uniform channel in steady state without leakage, a constant mobility $\mu$, and Boltzmann statistics in the form $Q\propto e^{(\psi-V)/\phi_t}$ with a constant prefactor. The body has a uniform density $N$ of ionised donors and is treated in the depletion approximation.

With $U$ the body-to-gate voltage measured from flat band, charge balance reads
$$Q=C_{ox}(U-\psi)-\sqrt{2e\varepsilon_sN\psi}.$$
Linearised about a fixed $\psi_0$, it gives
$$dQ=C_{ox}\,dU-nC_{ox}\,d\psi,\qquad n=1+\frac{C_{dep}}{C_{ox}},\qquad C_{dep}=\sqrt{\frac{e\varepsilon_sN}{2\psi_0}},$$
and I hold this $n$ constant along the channel.

## The split

With the Einstein relation, the hole current is
$$I=\mu W\left(Q\frac{d\psi}{dx}-\phi_t\frac{dQ}{dx}\right).$$
The first term is drift, the second diffusion. At fixed $U$, $d\psi=-dQ/(nC_{ox})$. Integrating over the channel gives
$$I=\mu\frac WL\left[\frac{Q_s^2-Q_d^2}{2nC_{ox}}+\phi_t(Q_s-Q_d)\right],$$
where $s$ and $d$ mark the source and drain ends. The brackets hold the drift and diffusion currents averaged over $x$; this average is what I call a share of the current.

**Dimensional analysis.** The quantity $IL/(\mu W)$ has the dimension of charge per area times voltage. The available scales are $nC_{ox}$ and $\phi_t$, so $IL/(\mu W nC_{ox}\phi_t^2)$ must be a function of $Q_s/(nC_{ox}\phi_t)$ and $Q_d/(nC_{ox}\phi_t)$. Choosing
$$q=\frac{Q}{2nC_{ox}\phi_t},\qquad \beta=\mu C_{ox}\frac WL,\qquad i=\frac{I}{2n\beta\phi_t^2}$$
turns the result into
$$\boxed{\,i=(q_s^2-q_d^2)+(q_s-q_d)\,}$$

Locally, diffusion over drift is $1/(2q)$. For the whole channel, drift over diffusion is $q_s+q_d$, so the diffusion share is
$$F=\frac{1}{1+q_s+q_d}.$$
The local crossover is $q=1/2$ and the global one is $q_s+q_d=1$. The latter becomes $q_s=1$ in saturation, by which I mean the limit $q_d\to0$.

At fixed end charges, drift does not depend on $\phi_t$ and scales as $1/(nC_{ox})$, whereas diffusion scales as $\phi_t$ and contains neither $n$ nor $C_{ox}$.

## Current level, in saturation

Here $i=q_s^2+q_s$, hence
$$q_s=\frac{\sqrt{1+4i}-1}{2},\qquad F=\frac{q_s}{i}=\frac{2}{1+\sqrt{1+4i}}.$$
Expanding the root for small and large $i$:

- **Small $i$:** $q_s=i-i^2+\dots$ and $F=1-i+2i^2-\dots$. Diffusion carries the current, and the drift share starts as $i$.
- **Large $i$:** $q_s=\sqrt i-\frac12+\dots$ and $F=\frac{1}{\sqrt i}-\frac{1}{2i}+\dots$. Drift carries the current, and the diffusion share falls as the inverse root.

The leading forms of $F$ meet at $i=1$, while the shares are equal at $i=2$. Since $i\propto IL/(W\mu)$, these limits cover small and large $I$, $L$, $W$ and $\mu$, with the other parameters fixed.

## Position along the channel

Integrating from $x$ to the drain in saturation gives $q^2+q=i(1-x/L)$. The local diffusion share is therefore
$$\frac{1}{1+2q}=\frac{1}{\sqrt{1+4i(1-x/L)}}.$$
Near the drain it is $1-2i(1-x/L)+\dots$, so the drain end is diffusive at every finite $i$. At the source it is $1/\sqrt{1+4i}$, with limits $1-2i$ for small $i$ and $1/(2\sqrt i)$ for large $i$.

Diffusion exceeds drift over a length $3L/(4i)$ next to the drain if $i>3/4$, and over the whole channel if $i<3/4$. The average of the local share over $x$ returns $F$.

## Drain voltage, at fixed gate voltage

The Boltzmann relation gives $dV=d\psi-\phi_t\,dQ/Q$. With $v=V_{SD}/\phi_t$, integration yields
$$v=2(q_s-q_d)+\ln\frac{q_s}{q_d}.$$
Differentiating at fixed $q_s$ gives $dq_d/dv=-q_d/(1+2q_d)$ and $di/dv=q_d$.

**Small $v$.** A Taylor expansion about $q_d=q_s$ gives
$$i=q_sv-\frac{q_sv^2}{2(1+2q_s)}+\dots,\qquad F=\frac{1}{1+2q_s}+\frac{q_sv}{(1+2q_s)^3}+\dots$$

**Large $v$.** Put $A=q_se^{2q_s-v}$. Then $q_de^{2q_d}=A$, so $q_d=A-2A^2+\dots$ and
$$i=q_s+q_s^2-A+A^2-\dots,\qquad F=\frac{1}{1+q_s}-\frac{A}{(1+q_s)^2}+\dots$$

The leading forms of the current meet at $v=1+q_s$. For $1/2<q_s<1$ drift leads at small $v$ and diffusion at large $v$; the shares are equal at
$$v_\times=2(2q_s-1)+\ln\frac{q_s}{1-q_s}.$$

For a mirror it is useful to ask at which $v_\epsilon$ the current lies a fraction $\epsilon$ below its saturation limit $i$. This requires $q_d^2+q_d=\epsilon i$, which together with the voltage relation fixes $v_\epsilon$. The limits are
$$v_\epsilon=\ln\frac1\epsilon+(1-\epsilon)i+\dots\quad(i\ll1),$$
$$v_\epsilon=2\sqrt i\,(1-\sqrt\epsilon)+\tfrac12\ln\frac1\epsilon+\dots\quad(\epsilon i\gg1).$$

## Gate voltage: how to measure the share

At a fixed quasi-Fermi potential, $d\psi=\phi_t\,dQ/Q$. Inserting this in the charge balance gives, at either end,
$$\left(2+\frac1q\right)dq=\frac{dU}{n\phi_t},\qquad\text{so}\qquad d(q^2+q)=q\,\frac{dU}{n\phi_t}.$$
Subtracting drain from source leaves $di=(q_s-q_d)\,dU/(n\phi_t)$. The factor $q_s-q_d$ is the diffusion bracket, and therefore
$$\frac{n\phi_t}{I}\frac{\partial I}{\partial U}=F$$
at every drain voltage covered by the premises. You can thus obtain the diffusion share from a measured transconductance, once $n$ and $T$ are known.

For your mirror, let two transistors of equal $W/L$ differ by a small effective gate offset $\delta V$. To first order their currents differ by
$$\frac{\delta I}{I}=F\,\frac{\delta V}{n\phi_t}.$$
In saturation this tends to $\delta V(1-i)/(n\phi_t)$ for small $i$, and to $\delta V\sqrt{2\beta/(nI)}$ for large $i$, where $\phi_t$ has dropped out.

## Oxide thickness, doping and temperature

**Oxide thickness.** For an oxide of permittivity $\varepsilon_{ox}$ and thickness $t$, $C_{ox}=\varepsilon_{ox}/t$. Let $t_\times=\varepsilon_{ox}/C_{dep}$. Since $nC_{ox}=C_{ox}+C_{dep}$,
$$i=\frac{i_\infty}{1+t_\times/t},\qquad i_\infty=\frac{IL}{2\mu WC_{dep}\phi_t^2}.$$
For a thin oxide $i=i_\infty(t/t_\times)(1-t/t_\times+\dots)$; for a thick one $i=i_\infty(1-t_\times/t+\dots)$.

**Doping.** With $N_\times=2\psi_0C_{ox}^2/(e\varepsilon_s)$ the slope factor is $n=1+\sqrt{N/N_\times}$. At fixed current, $i\propto1/n$. It falls as $1-\sqrt{N/N_\times}+\dots$ for light doping, and as $\sqrt{N_\times/N}\,(1-\sqrt{N_\times/N}+\dots)$ for heavy doping.

**Temperature.** Hold $I$, $\mu$ and $n$ fixed. Then $i=2(T_\times/T)^2$, with
$$T_\times=\frac{e}{k_B}\sqrt{\frac{I}{4n\beta}}.$$
In saturation the limits of $F$ become
$$F=\frac{T}{\sqrt2\,T_\times}-\frac{T^2}{4T_\times^2}+\dots\quad(T\ll T_\times),\qquad F=1-2\frac{T_\times^2}{T^2}+\dots\quad(T\gg T_\times).$$
Cooling at constant $I$, $\mu$ and $n$ therefore moves the model device towards drift.

## Numbers for the mirror

I take $T=$ 300 K and the static dielectric constant of silicon, 11.7 (compiled value at 300 K, Ioffe Institute). The rest is an assumed model device: hole mobility 100 cm²/(V s), oxide thickness 7 nm with relative permittivity 4, donor density 10¹⁷ cm⁻³, and $\psi_0=$ 0.9 V. The results below belong to this model.

It has $\phi_t=$ 25.9 mV and $n=$ 1.19. The current unit for $W=L$ is $2n\mu C_{ox}\phi_t^2=$ 80.5 nA. The crossover charge $Q_s+Q_d=2nC_{ox}\phi_t$ corresponds to 1.94 × 10¹¹ holes per cm².

At 10 nA in saturation, the shares are equal for $L/W=$ 16.1. Three layouts span the crossover. The table uses $\epsilon=$ 0.01 and an assumed offset $\delta V=$ 2 mV; "diffusive length" is the fraction of the channel where diffusion exceeds drift.

| $W/L$ | $i$ | $q_s$ | $F$ | diffusive length | $\phi_tv_\epsilon$ (mV) | $\delta I/I$ |
|---|---|---|---|---|---|---|
| 10 | 0.0124 | 0.0123 | 0.988 | 1 | 119 | 0.0642 |
| 0.1 | 1.24 | 0.722 | 0.581 | 0.603 | 142 | 0.0378 |
| 0.01 | 12.4 | 3.06 | 0.246 | 0.0603 | 238 | 0.0160 |

The first layout is carried mainly by diffusion and the last mainly by drift. From first to last the offset error falls, while the source-drain voltage needed for saturation rises.

The middle layout lies between the two global crossovers, $q_s=1/2$ at small $v$ and $q_s=1$ in saturation. At fixed gate voltage its shares are equal at $V_{SD}=$ 47.6 mV; below that voltage drift leads, above it diffusion leads. In saturation at 10 nA, and with $\mu$ and $n$ held at their model values, its crossover temperature is $T_\times=$ 236 K, with drift leading below it.

The oxide crossover is $t_\times=$ 36.9 nm and the doping crossover is $N_\times=$ 2.78 × 10¹⁸ cm⁻³. The model device lies on the thin-oxide, light-doping side of both. To shift its balance with the other parameters fixed, you can use $L/W$: $i$ is proportional to it, and at 10 nA in saturation drift has the larger share once $L/W$ exceeds 16.1.